# Exchange energy for RPA with fractional occupations: Fock versus frequency integral: test program

```python
# Exchange energy with partial occupations, Rydberg units (e^2 = 2, eps = k^2).
# E_FD   = 1/2 Tr v[-(1/pi) int_0^inf chi0(i w) dw - n delta]  (zero-T frequency integral)
# E_Fock = -1/2 sum f_n f_m K_nm,  K_nm = exchange integral, f_n = f(eps_n).
# Claims: E_FD = -1/2 sum f(max(eps_n,eps_m)) K_nm; dE = E_FD - E_Fock
#   = -1/2 sum f(eps_>)(1-f(eps_<)) K_nm; the Matsubara sum gives E_Fock instead.
# Electron gas (eta = mu/T, S = structure factor, V = volume):
#   E_FD/V = -(mu^2/2 + pi^2 T^2/6 + T^2 Li2(-e^-eta))/pi^3,
#   d(E_Fock/V)/dmu = -(int f dk)^2/pi^3,
#   dE/V -> -(T^2/12pi)[ln 4eta - 1 + gamma - 6 zeta'(2)/pi^2 - 5 pi^2/(24 eta^2)].
import numpy as np
import mpmath as mp
from scipy.special import expit, erfc, polygamma
from scipy.optimize import brentq
from scipy.constants import physical_constants
pi = np.pi
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]

def show(label, x, unit='', fmt='.6f'):
    print(f"{label} = {x:{fmt}} {unit}")

def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(b-a)*x + 0.5*(a+b), 0.5*(b-a)*w

hstep = 0.4                                   # trapezoid rule in ln(omega)
om = np.exp(np.arange(-25, 25.01, hstep)); wom = hstep*om

# ---------------- dimerized spinless ring ----------------
cells, t1, t2, stag, mu, T, spacing, soft, sigma = 4, .12, .08, .03, -.14, .03, 4., 2., .06
N = 2*cells
h = np.diag([stag, -stag]*cells)
for c in range(cells):
    a, b, a2 = 2*c, 2*c+1, (2*c+2) % N
    h[a, b] = h[b, a] = -t1
    h[b, a2] = h[a2, b] = -t2
idx = np.arange(N)
chord = spacing*np.sin(pi*(idx[:, None]-idx[None, :])/N)/np.sin(pi/N)
v = 2/np.sqrt(chord**2 + soft**2)
assert np.linalg.eigvalsh(v).min() > 0
eps, psi = [], []
for j in range(cells):                        # complex Bloch orbitals
    kb = 2*pi*j/cells
    off = -t1 - t2*np.exp(-1j*kb)
    e, u = np.linalg.eigh(np.array([[stag, off], [np.conj(off), -stag]]))
    for band in range(2):
        eps.append(e[band])
        psi.append(np.kron(np.exp(1j*kb*np.arange(cells)), u[:, band])/np.sqrt(cells))
eps, psi = np.array(eps), np.array(psi).T
assert np.allclose(h @ psi, psi*eps, atol=1e-13)
pair = np.einsum('in,im->inm', psi.conj(), psi)
K = np.einsum('inm,ij,jnm->nm', pair, v, pair.conj()).real
assert K.min() > -1e-14
fermi = lambda e: expit(-(e-mu)/T)
def meth_pax(e):
    x = (e-mu)/sigma
    return 0.5*erfc(x) - x*np.exp(-x*x)/(2*np.sqrt(pi))
def density_matrix(hm, occ):
    e, u = np.linalg.eigh(hm)
    return (u*occ(e)) @ u.T
liou = np.kron(h, np.eye(N)) - np.kron(np.eye(N), h.T)
proj = [np.diag((idx == j)*1.0) for j in idx]
def make_chi(rho):                            # solves z drho = [h,drho] + [V,rho]
    rhs = np.array([(P @ rho - rho @ P).ravel() for P in proj]).T.astype(complex)
    return lambda w: np.linalg.solve(1j*w*np.eye(N*N) - liou, rhs)[idx*(N+1)].real
def fd_correlation(rho):
    chi = make_chi(rho)
    return -sum(ww*chi(w) for w, ww in zip(om, wom))/pi
energy = lambda corr, dens: 0.5*np.sum(v*(corr - np.diag(dens)))
emax, emin = np.maximum.outer(eps, eps), np.minimum.outer(eps, eps)
f = fermi(eps); rho = density_matrix(h, fermi); dens = np.diag(rho)
corr_fd = fd_correlation(rho)
E_fd_def = energy(corr_fd, dens)
E_fd = -0.5*np.sum(np.minimum.outer(f, f)*K)
E_fock = -0.5*np.sum(np.outer(f, f)*K)
dE = -0.5*np.sum(fermi(emax)*(1-fermi(emin))*K)
assert abs(E_fd_def - E_fd) < 1e-8
assert abs(E_fd_def + 0.5*np.sum(v*rho**2) - dE) < 1e-8 and dE < -1e-3
rho_int = density_matrix(h, lambda e: 1.0*(e < -0.1))      # integer filling
assert abs(energy(fd_correlation(rho_int), np.diag(rho_int)) + 0.5*np.sum(v*rho_int**2)) < 1e-8
rho_mp = density_matrix(h, meth_pax); fm = meth_pax(eps)   # non-monotonic filling
E_mp_def = energy(fd_correlation(rho_mp), np.diag(rho_mp))
E_mp = -0.5*np.sum(meth_pax(emax)*K)
E_mp_min = -0.5*np.sum(np.minimum.outer(fm, fm)*K)
assert abs(E_mp_def - E_mp) < 1e-8 and abs(E_mp_def - E_mp_min) > 1e-4
# Matsubara sum; static term = isothermal response by finite differences
d = 1e-5
chi_iso = np.array([np.diag(density_matrix(h+d*P, fermi) - density_matrix(h-d*P, fermi))/(2*d)
                    for P in proj]).T
chi = make_chi(rho); M = 400
terms = [chi(2*pi*T*l) for l in range(1, M+1)]
corr_mats = -T*(chi_iso + 2*sum(terms) + 2*terms[-1]*M**2*polygamma(1, M+1))
E_mats = energy(corr_mats, dens)
assert abs(E_mats - E_fock) < 1e-6
deg = (emax - emin) < 1e-10
dE_deg = -0.5*np.sum((fermi(emax)*(1-fermi(emin))*K)[deg])
assert abs(0.5*T*np.sum(v*(chi_iso - chi(1e-7))) - dE_deg) < 1e-6
assert abs(corr_fd.sum()) < 1e-9 and abs(corr_mats.sum() - np.sum(f*(1-f))) < 1e-6
# Fock-space checks
low, sz = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ops = []
for i in idx:
    m = np.eye(1)
    for j in idx:
        m = np.kron(m, sz if j < i else (low if j == i else np.eye(2)))
    ops.append(m)
H = sum(h[i, j]*ops[i].T @ ops[j] for i in idx for j in idx if h[i, j] != 0)
occ = np.array([np.diag(c.T @ c) for c in ops]); Nop = np.diag(occ.sum(0))
def state_exchange(p):
    nn = occ @ p
    return energy((occ*p) @ occ.T - np.outer(nn, nn), nn)
Em, Um = np.linalg.eigh(H - mu*Nop)
bw = np.exp(-(Em-Em[0])/T)
E_gc = state_exchange(Um**2 @ (bw/bw.sum()))
assert abs(E_gc - E_fock) < 1e-11
levels = np.unique(np.round(eps, 10)); upper = np.append(levels[1:], np.inf)
E_ens = 0.0
for lo, up in zip(levels, upper):
    mid = 0.5*(lo+up) if np.isfinite(up) else lo + 0.1
    gs = np.linalg.eigh(H - mid*Nop)[1][:, 0]
    E_ens += (fermi(lo) - fermi(up))*state_exchange(gs**2)
assert abs(E_ens - E_fd_def) < 1e-8
print(f"ring: N={N}, t1={t1}, t2={t2}, stagger={stag}, mu={mu}, T={T}, MP width={sigma} Ry")
print(f"ring: spacing={spacing} bohr, softening={soft} bohr")
print("ring levels (Ry):", " ".join(f"{x:.4f}" for x in np.sort(eps)))
print("ring occupations:", " ".join(f"{x:.5f}" for x in fermi(np.sort(eps))))
show("ring particle number", f.sum())
for lab, x in [("E_FD frequency integral", E_fd_def), ("E_FD min formula", E_fd),
               ("E_FD sharp ensemble", E_ens), ("E_Fock", E_fock), ("E Matsubara", E_mats),
               ("E grand canonical", E_gc), ("dE", dE), ("dE degenerate pairs", dE_deg),
               ("dE diagonal n=m", -0.5*np.sum(f*(1-f)*np.diag(K))),
               ("MP E_FD integral", E_mp_def), ("MP f(eps_>) formula", E_mp),
               ("MP min formula (fails)", E_mp_min)]:
    show("ring " + lab, x, "Ry", ".7f")
show("ring fluctuation FD (abs)", abs(corr_fd.sum()), "", ".1e")
show("ring fluctuation Matsubara", corr_mats.sum())

# ---------------- unpolarized electron gas ----------------
rs, T = 4.0, 0.01
n = 3/(4*pi*rs**3); kF = (3*pi**2*n)**(1/3)
kmax = np.sqrt(kF**2 + 40*T)
kk, wk = gauss(0, kmax, 300)
nof = lambda m: np.sum(wk*kk**2*expit(-(kk**2-m)/T))/pi**2
mu = brentq(lambda m: nof(m) - n, 0.1, 0.3, xtol=1e-15); eta = mu/T
fk = lambda k: expit(-(k*k-mu)/T)
xg, wg = gauss(0, 1, 150)
def chi_gas(q):
    k = np.concatenate([xg*q/2, q/2 + xg*(kmax-q/2)])
    w = np.concatenate([wg*q/2, wg*(kmax-q/2)])
    lg = np.log1p(8*k[:, None]*q**3/((q*q-2*k*q)[:, None]**2 + om**2))
    return -((w*k*fk(k)) @ lg)/(4*pi**2*q)
S_fd = lambda q: -np.sum(wom*chi_gas(q))/(pi*n)
def S_rpa(q):
    c = chi_gas(q)
    return -np.sum(wom*c/(1 - 8*pi/q**2*c))/(pi*n)
def S_fock(q):
    ang = T/(2*kk*q)*(np.logaddexp(0, (mu-(kk-q)**2)/T) - np.logaddexp(0, (mu-(kk+q)**2)/T))
    return 1 - np.sum(wk*kk**2*fk(kk)*ang)/(2*pi**2*n)
qq, wq = gauss(0, 2*kmax, 150)
e_fd_def = 2/pi*sum(w*(S_fd(q)-1) for q, w in zip(qq, wq))
e_fock_def = 2/pi*sum(w*(S_fock(q)-1) for q, w in zip(qq, wq))
li2 = float(mp.re(mp.polylog(2, -mp.exp(-eta))))
e_fd = -(mu**2/2 + pi**2*T**2/6 + T**2*li2)/(pi**3*n)
mm, wm = gauss(-40*T, mu, 200)
J = expit(-(kk[None, :]**2 - mm[:, None])/T) @ wk
e_fock = -np.sum(wm*J**2)/(pi**3*n)
def correction(m, t):                         # dE/V from the double energy integral
    k, w = gauss(np.sqrt(max(0.0, m-45*t)), np.sqrt(m+45*t), 300)
    hs = 0.05; u = t*np.exp(np.arange(-30, 4.2, hs)); e = k*k
    g = expit(-(e[:, None]+u-m)/t)*np.log((np.sqrt(e[:, None]+u)+k[:, None])**2/u)
    return -np.sum(w*2*k*expit((e-m)/t)*(g @ (hs*u)))/(2*pi**3)
de = correction(mu, T)/n
assert abs(e_fd_def - e_fd) < 1e-7 and abs(e_fock_def - e_fock) < 1e-7
assert abs(e_fd_def - e_fock_def - de) < 1e-7
zp2, gam = float(mp.zeta(2, derivative=1)), float(mp.euler)
logint = float(mp.quad(lambda u: u*mp.log(u)/mp.expm1(u), [0, 1, 5, 20, 80]))
assert abs(logint - ((1-gam)*pi**2/6 + zp2)) < 1e-10
const = np.log(4) - 1 + gam - 6*zp2/pi**2
c2 = 5*pi**2/24
c2_num = (np.log(100.0) + const + correction(1.0, 0.01)*12*pi/0.01**2)*100.0**2
assert abs(c2_num/c2 - 1) < 0.01              # next order is relative O(1/eta^2)
de_lead = -T**2/(12*pi*n)*(np.log(eta) + const)
de_next = -T**2/(12*pi*n)*(np.log(eta) + const - c2/eta**2)
assert abs(de_lead/de - 1) < 2e-3 and abs(de_next/de - 1) < 2e-4
slope = T*np.logaddexp(0, eta)/(4*pi**2*n); qs = 0.01
S0 = T*(nof(mu+1e-5) - nof(mu-1e-5))/(2e-5*n); wp = np.sqrt(16*pi*n)
assert abs(S_fd(qs)/(slope*qs) - 1) < 1e-4
assert abs(S_fock(1e-4)/S0 - 1) < 1e-4
assert abs(S_rpa(qs)*wp/qs**2 - 1) < 1e-3
e0 = -3*kF/(2*pi)
print(f"gas: rs={rs} bohr, T={T} Ry")
show("n", n, "bohr^-3", ".8f"); show("kF", kF, "bohr^-1"); show("EF", kF**2, "Ry")
show("mu", mu, "Ry", ".7f"); show("eta", eta, "", ".4f"); show("Li2(-e^-eta)", li2, "", ".2e")
for lab, x in [("E_x(T=0)/N", e0), ("E_FD/N from chi0", e_fd_def), ("E_FD/N closed form", e_fd),
               ("E_Fock/N from S", e_fock_def), ("E_Fock/N mu integral", e_fock),
               ("dE/N double integral", de), ("dE/N leading", de_lead),
               ("dE/N with 1/eta^2", de_next), ("E_FD/N - E_x(0)/N", e_fd-e0),
               ("E_Fock/N - E_x(0)/N", e_fock-e0), ("T^2/(12 pi n)", T**2/(12*pi*n))]:
    show(lab, x, "Ry", ".7f")
show("dE/N", de*RY_EV*1e3, "meV", ".3f")
show("ln eta", np.log(eta)); show("zeta'(2)", zp2); show("gamma", gam)
show("int u ln u/(e^u-1)", logint); show("ln4-1+gamma-6zeta'(2)/pi^2", const)
show("5pi^2/24", c2, "", ".5f"); show("same, numerical at eta=100", c2_num, "", ".5f")
show("S_FD slope formula", slope, "bohr", ".5f"); show("S_FD/q at q=0.01", S_fd(qs)/qs, "bohr", ".5f")
show("(T/n)dn/dmu", S0); show("S_Fock at q=1e-4", S_fock(1e-4))
show("omega_p", wp, "Ry"); show("S_RPA omega_p/q^2 at q=0.01", S_rpa(qs)*wp/qs**2, "", ".5f")
print("verified")
```

It prints:

```
ring: N=8, t1=0.12, t2=0.08, stagger=0.03, mu=-0.14, T=0.03, MP width=0.06 Ry
ring: spacing=4.0 bohr, softening=2.0 bohr
ring levels (Ry): -0.2022 -0.1473 -0.1473 -0.0500 0.0500 0.1473 0.1473 0.2022
ring occupations: 0.88841 0.56061 0.56061 0.04743 0.00177 0.00007 0.00007 0.00001
ring particle number = 2.058978 
ring E_FD frequency integral = -0.6176403 Ry
ring E_FD min formula = -0.6176403 Ry
ring E_FD sharp ensemble = -0.6176403 Ry
ring E_Fock = -0.4511120 Ry
ring E Matsubara = -0.4511120 Ry
ring E grand canonical = -0.4511120 Ry
ring dE = -0.1665283 Ry
ring dE degenerate pairs = -0.1425671 Ry
ring dE diagonal n=m = -0.1212192 Ry
ring MP E_FD integral = -0.6349135 Ry
ring MP f(eps_>) formula = -0.6349135 Ry
ring MP min formula (fails) = -0.6273389 Ry
ring fluctuation FD (abs) = 4.2e-16 
ring fluctuation Matsubara = 0.638888 
gas: rs=4.0 bohr, T=0.01 Ry
n = 0.00373019 bohr^-3
kF = 0.479790 bohr^-1
EF = 0.230198 Ry
mu = 0.2298397 Ry
eta = 22.9840 
Li2(-e^-eta) = -1.04e-10 
E_x(T=0)/N = -0.2290826 Ry
E_FD/N from chi0 = -0.2297923 Ry
E_FD/N closed form = -0.2297923 Ry
E_Fock/N from S = -0.2264755 Ry
E_Fock/N mu integral = -0.2264755 Ry
dE/N double integral = -0.0033168 Ry
dE/N leading = -0.0033197 Ry
dE/N with 1/eta^2 = -0.0033169 Ry
E_FD/N - E_x(0)/N = -0.0007096 Ry
E_Fock/N - E_x(0)/N = 0.0026072 Ry
T^2/(12 pi n) = 0.0007111 Ry
dE/N = -45.128 meV
ln eta = 3.134797 
zeta'(2) = -0.937548 
gamma = 0.577216 
int u ln u/(e^u-1) = -0.242096 
ln4-1+gamma-6zeta'(2)/pi^2 = 1.533471 
5pi^2/24 = 2.05617 
same, numerical at eta=100 = 2.05790 
S_FD slope formula = 1.56075 bohr
S_FD/q at q=0.01 = 1.56070 bohr
(T/n)dn/dmu = 0.065059 
S_Fock at q=1e-4 = 0.065060 
omega_p = 0.433013 Ry
S_RPA omega_p/q^2 at q=0.01 = 0.99985 
verified
```
